**Parallel capacitance read through a series resistance**

A capacitance $C$ with parallel conductance $G$, in series with a resistance $R_s$, is read by a parallel-mode meter as $C_m=C/[(1+R_sG)^2+(\omega R_sC)^2]$, where $\omega$ is the angular frequency; for $G=0$ this is $C/[1+(\omega R_sC)^2]$. The program integrates the circuit equation in time, extracts the in-phase and quadrature currents, and asserts that they agree with the derived formulas. It also asserts that $C_m/C$ equals the squared ratio of capacitor voltage to applied voltage, and that for $G=0$ the mean input power is dissipated in $R_s$. Further assertions cover the half-value frequency, the high-frequency limit, the largest possible reading, the recovery of $C$ and $R_s$, and two bounds on the error made by neglecting $G$. For $C=700$ pF and $R_s=200\ \Omega$ the output shows a reading of 394.64 pF at 1 MHz. At 3 MHz this capacitor reads 87.90 pF, less than the 127.51 pF read for a true capacitance of 200 pF. With $G=2$ mS at 1 MHz the reading falls to 256.06 pF, and the correction that neglects $G$ returns 844.74 pF instead of 700 pF.

## Verification by program

```python
"""
Result under test: a capacitor C with parallel conductance G, in series with a
resistance Rs, is read by a parallel-mode meter as
    Cm = C / ((1 + Rs*G)**2 + x**2),   x = omega*Rs*C,
which becomes Cm = C / (1 + x**2) when G = 0.
The meter's admittance is Ym = Gm + i*omega*Cm, time factor exp(+i*omega*t).
The reference values come from integrating the circuit equation in time and
extracting the in-phase and quadrature parts of the current.
All quantities are in SI units inside the program.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

PF = 1e-12
MS = 1e-3


def simulate_meter(freq, cap, res, cond=0.0):
    """Drive the circuit with a unit cosine; return admittance, capacitor
    voltage phasor, and mean powers (total input, dissipated in res)."""
    omega = 2 * np.pi * freq

    def rate(theta, vc):
        current = (np.cos(theta) - vc) / res
        return (current - cond * vc) / (omega * cap)

    # wait at least 30 RC times so that the transient is gone
    periods = int(np.ceil(30 * omega * res * cap / (2 * np.pi))) + 1
    start = 2 * np.pi * periods
    samples = 256
    theta = start + 2 * np.pi * np.arange(samples) / samples
    sol = solve_ivp(rate, (0.0, start + 2 * np.pi), [0.0], method="DOP853",
                    t_eval=theta, rtol=1e-11, atol=1e-13)
    assert sol.success
    vc = sol.y[0]
    drive = np.cos(theta)
    current = (drive - vc) / res
    reference = np.exp(-1j * theta)
    admittance = 2 * np.mean(current * reference)
    vc_phasor = 2 * np.mean(vc * reference)
    return (admittance, vc_phasor, np.mean(drive * current),
            np.mean(res * current**2))


def derived_cm(freq, cap, res, cond=0.0):
    x = 2 * np.pi * freq * res * cap
    return cap / ((1 + res * cond)**2 + x**2)


def impedance_sum_cm(freq, cap, res, cond=0.0):
    """Parallel capacitance from adding complex impedances."""
    omega = 2 * np.pi * freq
    return (1 / (res + 1 / (cond + 1j * omega * cap))).imag / omega


def close(a, b, tol=1e-6):
    # tolerance covers integration and interpolation error of the simulation
    return abs(a - b) <= tol * abs(b)


C_acc, C_dep, Rs = 700 * PF, 200 * PF, 200.0
print(f"True accumulation capacitance C = {C_acc/PF:.0f} pF")
print(f"True depletion capacitance C = {C_dep/PF:.0f} pF")
print(f"Series resistance Rs = {Rs:.0f} ohm")

# Frequency dependence without parallel conductance
print("Simulated readings in accumulation, G = 0:")
for f in (1e4, 1e5, 1e6, 3e6):
    Y, vc, p_in, p_res = simulate_meter(f, C_acc, Rs)
    w = 2 * np.pi * f
    x = w * Rs * C_acc
    cm = Y.imag / w
    assert close(cm, derived_cm(f, C_acc, Rs))
    assert close(Y.real, w**2 * Rs * C_acc**2 / (1 + x**2))
    assert close(cm / C_acc, abs(vc)**2)
    assert close(p_in, p_res) and close(Y.real / 2, p_res)
    Z = 1 / Y
    assert close(Z.real, Rs) and close(-1 / (w * Z.imag), C_acc)
    print(f"  f = {f/1e3:.0f} kHz: x = {x:.5f}, Cm/C = {cm/C_acc:.5f}, "
          f"Cm = {cm/PF:.2f} pF")

# Full evaluation at 1 MHz
f1 = 1e6
w1 = 2 * np.pi * f1
Y1, vc1, _, _ = simulate_meter(f1, C_acc, Rs)
x1 = w1 * Rs * C_acc
Z1 = 1 / Y1
print("Details at 1 MHz, accumulation, G = 0:")
print(f"  omega = {w1:.5e} rad/s")
print(f"  omega*C = {w1*C_acc/MS:.4f} mS")
print(f"  x^2 = {x1**2:.5f}, 1 + x^2 = {1+x1**2:.5f}")
print(f"  Cm from formula = {derived_cm(f1, C_acc, Rs)/PF:.2f} pF")
print(f"  Cm from simulation = {Y1.imag/w1/PF:.2f} pF")
print(f"  Gm from simulation = {Y1.real/MS:.4f} mS")
print(f"  |Vc/V| = {abs(vc1):.5f}, |Vc/V|^2 = {abs(vc1)**2:.5f}")
print(f"  Recovered Rs = {Z1.real:.2f} ohm")
print(f"  Recovered C = {-1/(w1*Z1.imag)/PF:.2f} pF")

# Half-value frequency and high-frequency limit
f_half = 1 / (2 * np.pi * Rs * C_acc)
Yh = simulate_meter(f_half, C_acc, Rs)[0]
assert close(Yh.imag / (2 * np.pi * f_half), C_acc / 2)
f_high = 1e8
limit = 1 / ((2 * np.pi * f_high)**2 * Rs**2 * C_acc)
# the neglected term is of relative size 1/x^2, about 1.3e-4 here
assert close(impedance_sum_cm(f_high, C_acc, Rs), limit, 2e-4)
print(f"Frequency where reading is halved = {f_half/1e6:.4f} MHz")

# Maximum reading as the true capacitance varies at 3 MHz
f3 = 3e6
w3 = 2 * np.pi * f3
best = minimize_scalar(lambda c: -impedance_sum_cm(f3, c * PF, Rs) / PF,
                       bounds=(10, 5000), method="bounded",
                       options={"xatol": 1e-6})
# a flat maximum fixes its position only to about sqrt(machine precision)
assert close(best.x * PF, 1 / (w3 * Rs), 1e-5)
assert close(-best.fun * PF, 1 / (2 * w3 * Rs))
Y_acc = simulate_meter(f3, C_acc, Rs)[0]
Y_dep = simulate_meter(f3, C_dep, Rs)[0]
assert close(Y_dep.imag / w3, derived_cm(f3, C_dep, Rs))
assert Y_acc.imag < Y_dep.imag
print("Reversed order at 3 MHz, G = 0:")
print(f"  True C at maximum reading = {best.x:.2f} pF")
print(f"  Maximum reading = {-best.fun:.2f} pF")
print(f"  Accumulation reading = {Y_acc.imag/w3/PF:.2f} pF")
print(f"  Depletion: x = {w3*Rs*C_dep:.5f}, "
      f"reading = {Y_dep.imag/w3/PF:.2f} pF")

# Effect of parallel conductance at 1 MHz
print("Effect of G at 1 MHz, accumulation capacitance:")
for G in (0.02 * MS, 2.0 * MS):
    Y, vc, _, _ = simulate_meter(f1, C_acc, Rs, G)
    cm = Y.imag / w1
    delta = G / (w1 * C_acc)
    g = Rs * G
    excess = (Y1.imag / w1) / cm - 1
    assert close(cm, derived_cm(f1, C_acc, Rs, G))
    assert close(cm / C_acc, abs(vc)**2)
    # excess is a small difference of simulated values
    assert close(excess, (2 * g + g**2) / (1 + x1**2), 1e-4)
    Z = 1 / Y
    c_app = -1 / (w1 * Z.imag)
    assert close(c_app, C_acc * (1 + delta**2))
    assert close(Z.real, Rs + G / (G**2 + (w1 * C_acc)**2))
    print(f"  G = {G/MS:.2f} mS: Rs*G = {g:.4f}, "
          f"G/(omega*C) = {delta:.5f}")
    print(f"    Cm = {cm/PF:.2f} pF, Cm0/Cm - 1 = {excess:.5f}, "
          f"bound delta+delta^2 = {delta+delta**2:.5f}")
    print(f"    Apparent C = {c_app/PF:.2f} pF, "
          f"apparent Rs = {Z.real:.2f} ohm")

# Both error bounds over a wide range, using complex impedances
for x in np.logspace(-2, 2, 41):
    resistance = x / (w1 * C_acc)
    cm0 = impedance_sum_cm(f1, C_acc, resistance)
    for delta in np.logspace(-3, 0, 13):
        G = delta * w1 * C_acc
        error = cm0 / impedance_sum_cm(f1, C_acc, resistance, G) - 1
        g = resistance * G
        # small allowance for floating-point rounding
        assert error <= delta + delta**2 + 1e-11
        assert error <= 2 * g + g**2 + 1e-11

print("all tests passed")
```

It prints:

```
True accumulation capacitance C = 700 pF
True depletion capacitance C = 200 pF
Series resistance Rs = 200 ohm
Simulated readings in accumulation, G = 0:
  f = 10 kHz: x = 0.00880, Cm/C = 0.99992, Cm = 699.95 pF
  f = 100 kHz: x = 0.08796, Cm/C = 0.99232, Cm = 694.63 pF
  f = 1000 kHz: x = 0.87965, Cm/C = 0.56377, Cm = 394.64 pF
  f = 3000 kHz: x = 2.63894, Cm/C = 0.12557, Cm = 87.90 pF
Details at 1 MHz, accumulation, G = 0:
  omega = 6.28319e+06 rad/s
  omega*C = 4.3982 mS
  x^2 = 0.77378, 1 + x^2 = 1.77378
  Cm from formula = 394.64 pF
  Cm from simulation = 394.64 pF
  Gm from simulation = 2.1812 mS
  |Vc/V| = 0.75085, |Vc/V|^2 = 0.56377
  Recovered Rs = 200.00 ohm
  Recovered C = 700.00 pF
Frequency where reading is halved = 1.1368 MHz
Reversed order at 3 MHz, G = 0:
  True C at maximum reading = 265.26 pF
  Maximum reading = 132.63 pF
  Accumulation reading = 87.90 pF
  Depletion: x = 0.75398, reading = 127.51 pF
Effect of G at 1 MHz, accumulation capacitance:
  G = 0.02 mS: Rs*G = 0.0040, G/(omega*C) = 0.00455
    Cm = 392.86 pF, Cm0/Cm - 1 = 0.00452, bound delta+delta^2 = 0.00457
    Apparent C = 700.01 pF, apparent Rs = 201.03 ohm
  G = 2.00 mS: Rs*G = 0.4000, G/(omega*C) = 0.45473
    Cm = 256.06 pF, Cm0/Cm - 1 = 0.54122, bound delta+delta^2 = 0.66151
    Apparent C = 844.74 pF, apparent Rs = 285.67 ohm
all tests passed
```
